# Poole–Frenkel emission averaged over all escape directions from a Coulomb trap: a program that tests the result

```python
"""Three-dimensional Poole-Frenkel emission from a Coulomb trap.

Result under test: S = 1/2 + [1 + (g-1) exp(g)]/g**2, S(0) = 1,
where g = (barrier lowering straight downhill)/(kT).
Downhill rays have their own lowered barriers; uphill rays keep
their zero-field rate. S is the emission rate over its F=0 value
in an unbounded insulator. In a thin film nearby electrodes raise
the F=0 rate, so S overstates the film's own enhancement.
Energies are in eV, lengths in nm and internal fields in V/nm.
The diffusive comparison is Onsager's factor 2 I1(g)/g.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import iv

KB = const.k / const.e


def coulomb_strength(eps_r):
    """e^2/(4 pi eps) in eV nm."""
    return const.e / (4*np.pi*const.epsilon_0*eps_r) * 1e9


def lowering(field, eps_r):
    return 2*np.sqrt(coulomb_strength(eps_r)*field)


def enhancement(g):
    if g < 1e-3:
        return 1 + g/3 + g**2/8 + g**3/30
    return 0.5 + (1 + (g-1)*np.exp(g))/g**2


def enhancement_slope(g):
    return (np.exp(g)*(g*g - 2*g + 2) - 2)/g**3


def onsager(g):
    return 1.0 if g == 0 else 2*iv(1, g)/g


# Example inputs: material values are rough, trap values are chosen.
eps_opt, eps_static = 3.0, 9.8
temperature, hot_temperature = 300.0, 400.0
field_mv = 0.5
field = 0.1*field_mv
thickness = 20.0
depth, attempt = 1.0, 1e13
mass_ratio, mobility = 0.4, 10.0
phonon_energy, breakdown_mv = 0.09, 5.0
kt = KB*temperature
strength = coulomb_strength(eps_opt)

# Find ray barriers numerically and average them over the sphere.
nodes, weights = np.polynomial.legendre.leggauss(200)
cosines, cos_weights = (nodes + 1)/2, weights/2


def numerical_lowering(test_field, cosine):
    def minus_energy(log_r):
        r = np.exp(log_r)
        return strength/r + test_field*r*cosine
    found = minimize_scalar(minus_energy, method="bounded",
                            bounds=(np.log(1e-2), np.log(1e6)),
                            options={"xatol": 1e-7})
    return found.fun


for test_field in (1e-4, 0.01, field):
    numeric = np.array([numerical_lowering(test_field, c)
                        for c in cosines])
    formula = lowering(test_field, eps_opt)*np.sqrt(cosines)
    assert np.allclose(numeric, formula, rtol=1e-7, atol=1e-9)
    sphere_average = 0.5 + 0.5*np.sum(cos_weights*np.exp(numeric/kt))
    g_test = lowering(test_field, eps_opt)/kt
    assert abs(sphere_average/enhancement(g_test) - 1) < 1e-5

radii = np.geomspace(0.1, 1000, 1000)
for cosine in (-1.0, -0.3, 0.0):
    ray_energy = -strength/radii - field*radii*cosine
    assert np.all(np.diff(ray_energy) > 0)

# Compare the closed form's series with moments of the ray average.
x = sp.symbols("x")
closed = sp.Rational(1, 2) + (1 + (x-1)*sp.exp(x))/x**2
series = sp.series(closed, x, 0, 4).removeO()
for n in range(4):
    moment = sp.Rational(1, sp.factorial(n)*(n+2))
    if n == 0:
        moment += sp.Rational(1, 2)
    assert sp.simplify(series.coeff(x, n) - moment) == 0
assert abs(enhancement(40.0)/(np.exp(40)*39/1600) - 1) < 1e-12

# Differentiate the directly averaged rate to get activation energy.
lower = lowering(field, eps_opt)
gamma = lower/kt
factor = enhancement(gamma)
slope_ratio = enhancement_slope(gamma)/factor
activation = depth - lower*slope_ratio


def log_rate(inverse_kt):
    average = 0.5 + quad(lambda u: 0.5*np.exp(
        lower*inverse_kt*np.sqrt(u)), 0, 1, epsabs=1e-10,
        epsrel=1e-11)[0]
    return np.log(attempt) - depth*inverse_kt + np.log(average)


step = 0.01
activation_numeric = -(log_rate(1/kt+step)
                       - log_rate(1/kt-step))/(2*step)
assert abs(activation_numeric - activation) < 1e-6

# Diffusive escape, with Coulomb length 1 and w = eF/(2kT).
s_nodes, s_weights = np.polynomial.legendre.leggauss(80)
s_values, s_weights = (s_nodes+1)/2, s_weights/2


def density(r, c, w):
    integrand = np.exp((1-s_values)/r)*iv(
        0, 2*np.sqrt(w*s_values*(1+c)))
    return np.exp(-w*r*(1-c))*np.sum(s_weights*integrand)/r


for w in (0.5, 3.0, 8.0):
    for r, c in ((0.7, 0.3), (1.2, -0.4), (1.5, 0.8)):
        h = 1e-3
        center = density(r, c, w)
        rp, rm = density(r+h, c, w), density(r-h, c, w)
        cp, cm = density(r, c+h, w), density(r, c-h, w)
        dr, dc = (rp-rm)/(2*h), (cp-cm)/(2*h)
        drr, dcc = (rp-2*center+rm)/h**2, (cp-2*center+cm)/h**2
        terms = np.array([
            drr, 2*dr/r, ((1-c*c)*dcc-2*c*dc)/r**2,
            dr/r**2, -2*w*(c*dr+(1-c*c)*dc/r)])
        assert abs(terms.sum()) < 1e-4*np.abs(terms).sum()
    flux = 0.0
    h, radius = 1e-4, 1.0
    for c, weight in zip(s_nodes, 2*s_weights):
        dr = (density(radius+h, c, w)
              - density(radius-h, c, w))/(2*h)
        potential_slope = 1/radius**2 - 2*w*c
        flux -= 2*np.pi*radius**2*weight*(
            dr + density(radius, c, w)*potential_slope)
    assert abs(flux/(4*np.pi)/onsager(np.sqrt(8*w)) - 1) < 1e-5
    for c in (-0.7, 0.2, 0.9):
        near = 0.05
        boltzmann = np.exp(1/near + 2*w*near*c)
        assert abs(density(near, c, w)/boltzmann - 1) < 1e-5
    # The density must vanish far away, also in the downstream wake.
    assert density(1e4, 1.0, w) < 0.01
assert abs(onsager(200.)/enhancement(200.)
           / np.sqrt(2/(np.pi*200)) - 1) < 0.01

# WKB tunnelling along the downhill axis, averaged thermally.
# The average assumes a continuum of levels below the barrier top,
# though this well holds only about one state there. Quantized
# transverse motion, left out here, offsets part of the gain.
mass = mass_ratio*const.m_e
wave_scale = np.sqrt(2*mass*const.e)/const.hbar*1e-9
saddle = np.sqrt(strength/field)
barrier_quantum = np.sqrt(2/wave_scale**2*2*strength/saddle**3)


def tunnel_exponent(below_top):
    total = lower + below_top
    root = np.sqrt(total**2 - 4*strength*field)
    middle, half = total/(2*field), root/(2*field)
    phi = np.pi*s_nodes/2
    r = middle + half*np.sin(phi)
    values = half**2*np.cos(phi)**2*np.sqrt(field/r)
    return 2*wave_scale*np.pi/2*np.sum(2*s_weights*values)


small = 1e-4
assert abs(tunnel_exponent(small)
           / (2*np.pi*small/barrier_quantum) - 1) < 0.01
below = quad(lambda d: np.exp(d/kt)/(1+np.exp(tunnel_exponent(d)))/kt,
             0, depth-lower, epsabs=1e-9)[0]
above = quad(lambda y: np.exp(-y)/(1+np.exp(
    -2*np.pi*y*kt/barrier_quantum)), 0, 50, epsabs=1e-10)[0]
tunnel_factor = below + above

# Sizes of the other neglected effects.
rate_zero = attempt*np.exp(-depth/kt)
rate_field = rate_zero*factor
gamma_static = lowering(field, eps_static)/kt
hot_kt = KB*hot_temperature
hot_factor = enhancement(lower/hot_kt)
hot_rate = attempt*np.exp(-depth/hot_kt)*hot_factor
overlap_density = 1/(2*saddle*1e-7)**3
scatter_time = mass*mobility*1e-4/const.e
free_path = np.sqrt(3*const.k*temperature/mass)*scatter_time*1e9
diffusion = mobility*kt
escape_time = (saddle*1e-7)**2/(6*diffusion)*1e15
phonon_period = const.h/(phonon_energy*const.e)*1e15

print("MgO film; rough material values, chosen trap values")
print(f"optical relative permittivity: {eps_opt:.1f}")
print(f"static relative permittivity: {eps_static:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt:.5f} eV")
print(f"field: {field_mv:.2f} MV/cm")
print(f"film thickness: {thickness:.0f} nm")
print(f"voltage across film: {field*thickness:.2f} V")
print(f"trap depth: {depth:.2f} eV")
print(f"attempt rate: {attempt:.1e} 1/s")
print(f"Coulomb strength e^2/(4 pi eps): {strength:.4f} eV nm")
print(f"downhill barrier distance: {saddle:.3f} nm")
print(f"downhill barrier lowering: {lower:.4f} eV")
print(f"gamma: {gamma:.4f}")
print(f"one-dimensional factor exp(gamma): {np.exp(gamma):.4e}")
print(f"three-dimensional factor S: {factor:.4e}")
print(f"S / exp(gamma): {factor/np.exp(gamma):.5f}")
print(f"zero-field emission rate, unbounded MgO: {rate_zero:.4e} 1/s")
print(f"zero-field emission time, unbounded MgO: {1/rate_zero:.4e} s")
print(f"emission rate in field: {rate_field:.4e} 1/s")
print(f"emission time in field: {1/rate_field:.4e} s")
print(f"logarithmic slope S'/S: {slope_ratio:.5f}")
print(f"apparent activation energy: {activation:.4f} eV")
print(f"apparent 1D-fit permittivity: {eps_opt/slope_ratio**2:.3f}")
print("field MV/cm | gamma | exp(gamma) | S | Onsager")
for f_mv in (0.0, 0.0001, 0.001, 0.01, 0.1, 0.5, 1.0):
    g = lowering(0.1*f_mv, eps_opt)/kt
    print(f"{f_mv:.4f} | {g:.4f} | {np.exp(g):.4e} | "
          f"{enhancement(g):.4e} | {onsager(g):.4e}")
print("Neglected effects at the example field")
print(f"Onsager factor / S: {onsager(gamma)/factor:.4f}")
print(f"rough mobility: {mobility:.1f} cm2/Vs")
print(f"rough effective mass: {mass_ratio:.2f} electron masses")
print(f"mean free path estimate: {free_path:.3f} nm")
print(f"force-free diffusive time to barrier distance: {escape_time:.1f} fs")
print(f"rough LO phonon energy: {phonon_energy:.3f} eV")
print(f"LO phonon period: {phonon_period:.1f} fs")
print(f"gamma with static permittivity: {gamma_static:.4f}")
print(f"S with static permittivity: {enhancement(gamma_static):.3f}")
print(f"barrier-top quantum hbar omega: {barrier_quantum:.4f} eV")
print(f"downhill tunnelling multiplier, continuum estimate: {tunnel_factor:.3f}")
print(f"trap density for barrier overlap: {overlap_density:.3e} 1/cm3")
print(f"rough breakdown field: {breakdown_mv:.1f} MV/cm")
print(f"field / breakdown field: {field_mv/breakdown_mv:.3f}")
print(f"use temperature: {hot_temperature:.0f} K")
print(f"S at use temperature: {hot_factor:.4e}")
print(f"emission rate at use temperature: {hot_rate:.4e} 1/s")
print("tests ok")
```

It prints:

```
MgO film; rough material values, chosen trap values
optical relative permittivity: 3.0
static relative permittivity: 9.8
temperature: 300 K
thermal energy kT: 0.02585 eV
field: 0.50 MV/cm
film thickness: 20 nm
voltage across film: 1.00 V
trap depth: 1.00 eV
attempt rate: 1.0e+13 1/s
Coulomb strength e^2/(4 pi eps): 0.4800 eV nm
downhill barrier distance: 3.098 nm
downhill barrier lowering: 0.3098 eV
gamma: 11.9849
one-dimensional factor exp(gamma): 1.6032e+05
three-dimensional factor S: 1.2261e+04
S / exp(gamma): 0.07648
zero-field emission rate, unbounded MgO: 1.5876e-04 1/s
zero-field emission time, unbounded MgO: 6.2988e+03 s
emission rate in field: 1.9466e+00 1/s
emission time in field: 5.1371e-01 s
logarithmic slope S'/S: 0.92412
apparent activation energy: 0.7137 eV
apparent 1D-fit permittivity: 3.513
field MV/cm | gamma | exp(gamma) | S | Onsager
0.0000 | 0.0000 | 1.0000e+00 | 1.0000e+00 | 1.0000e+00
0.0001 | 0.1695 | 1.1847e+00 | 1.0603e+00 | 1.0036e+00
0.0010 | 0.5360 | 1.7091e+00 | 1.2203e+00 | 1.0363e+00
0.0100 | 1.6949 | 5.4463e+00 | 2.1655e+00 | 1.4047e+00
0.1000 | 5.3598 | 2.1269e+02 | 3.2813e+01 | 1.2650e+01
0.5000 | 11.9849 | 1.6032e+05 | 1.2261e+04 | 2.9839e+03
1.0000 | 16.9493 | 2.2960e+07 | 1.2747e+06 | 2.5661e+05
Neglected effects at the example field
Onsager factor / S: 0.2434
rough mobility: 10.0 cm2/Vs
rough effective mass: 0.40 electron masses
mean free path estimate: 0.420 nm
force-free diffusive time to barrier distance: 61.9 fs
rough LO phonon energy: 0.090 eV
LO phonon period: 46.0 fs
gamma with static permittivity: 6.6311
S with static permittivity: 97.632
barrier-top quantum hbar omega: 0.0784 eV
downhill tunnelling multiplier, continuum estimate: 1.477
trap density for barrier overlap: 4.203e+18 1/cm3
rough breakdown field: 5.0 MV/cm
field / breakdown field: 0.100
use temperature: 400 K
S at use temperature: 7.9270e+02
emission rate at use temperature: 1.9937e+03 1/s
tests ok
```
